# Fermi-Level Pinning by an Excess Deep Acceptor in Semi-Insulating GaN: a program that tests the result

```python
"""Fermi level of a semiconductor with shallow donors and excess deep acceptors.

Result under test:  E_F - E_A = kT ln[g r/(1-r)],  r = N_D/N_A,  0 < r < 1,
where E_A is the acceptor (0/-) level, N_A and N_D are the acceptor and donor
concentrations, and g = Z0/Zm is the degeneracy of the neutral acceptor state
divided by that of the ionised state.  Free carriers and neutral donors must be
few compared with both N_D and N_A - N_D.  The reference is the numerical
root of the full neutrality equation with Fermi-Dirac band integrals.
Energies are in eV from the conduction-band edge, concentrations in cm^-3.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

K_B = const.k / const.e
GAP, M_E, M_H = 3.4, 0.2, 1.0
E_V, E_A, E_D = -GAP, -0.6, -0.03
Z0, ZM, G_DONOR = 6, 10, 2
G = Z0 / ZM
N_A, N_D, T = 1e17, 2e16, 300.0
MOBILITY = 1000.0

STEP = 0.01
ROOT_X = np.arange(0.0, 9.0, STEP)   # square root of band energy over kT


def band_density(mass, eta, temp):
    """Integrate parabolic density of states times Fermi-Dirac occupation."""
    scale = 2 * mass * const.m_e * const.k * temp / const.hbar**2
    prefactor = scale**1.5 / (2 * math.pi**2) * 1e-6
    integrand = 2 * ROOT_X**2 / (1 + np.exp(ROOT_X**2 - eta))
    return prefactor * STEP * float(np.sum(integrand))


def effective_density(mass, temp):
    """Closed-form effective band density of states."""
    thermal = mass * const.m_e * const.k * temp / (2 * math.pi * const.hbar**2)
    return 2 * thermal**1.5 * 1e-6


def charges(e_f, donors, temp):
    """Electrons, holes, ionised acceptors, ionised donors, neutral donors."""
    kt = K_B * temp
    n = band_density(M_E, e_f / kt, temp)
    p = band_density(M_H, (E_V - e_f) / kt, temp)
    acc = N_A / (1 + G * math.exp((E_A - e_f) / kt))
    weight = G_DONOR * math.exp((e_f - E_D) / kt)
    return n, p, acc, donors / (1 + weight), donors * weight / (1 + weight)


def solve_fermi(donors, temp):
    def imbalance(e_f):
        n, p, acc, don, _ = charges(e_f, donors, temp)
        return n + acc - p - don
    return brentq(imbalance, E_V, 0.2, xtol=1e-15, rtol=1e-15, maxiter=1000)


def pinned_fermi(donors, temp):
    r = donors / N_A
    return E_A + K_B * temp * math.log(G * r / (1 - r))


def first_shift(donors, temp):
    """First correction from carriers and neutral donors."""
    n, p, _, _, neutral = charges(pinned_fermi(donors, temp), donors, temp)
    return K_B * temp * (p - n - neutral) * N_A / (donors * (N_A - donors))


def counted_offset(sites, electrons):
    """(mu-E_A)/kT from counting microstates at fixed electron number."""
    ways = [1]
    for _ in range(sites):
        new = [0] * (len(ways) + 1)
        for k, w in enumerate(ways):
            new[k] += Z0 * w
            new[k + 1] += ZM * w
        ways = new
    return -(math.log(ways[electrons + 1]) - math.log(ways[electrons - 1])) / 2


kt = K_B * T
ratio = N_D / N_A
print(f"gap = {GAP} eV; electron mass = {M_E} m_e; hole mass = {M_H} m_e")
print(f"acceptor level E_A - E_c = {E_A} eV; donor level = {E_D} eV")
print(f"Z0 = {Z0}, Zm = {ZM}, g = {G:.3f}; donor degeneracy = {G_DONOR}")
print(f"N_A = {N_A:.2e} cm^-3; N_D = {N_D:.2e} cm^-3; r = {ratio:.3f}")
print(f"T = {T:.0f} K; kT = {1e3*kt:.3f} meV")

# Site statistics from explicit counting; the finite-size error must halve.
target = math.log(G * ratio / (1 - ratio))
count_200, count_400 = counted_offset(200, 40), counted_offset(400, 80)
err_200, err_400 = abs(count_200 - target), abs(count_400 - target)
assert err_400 < 0.006 and 1.9 < err_200 / err_400 < 2.1
print(f"(E_F-E_A)/kT: formula {target:.4f}")
print(f"  counting, 200 sites: {count_200:.4f}; 400 sites: {count_400:.4f}")

# Main result against the full neutrality root.
e_f = solve_fermi(N_D, T)
offset = pinned_fermi(N_D, T) - E_A
assert abs(e_f - E_A - offset) < 1e-9
rydberg_ev = const.value("Rydberg constant times hc in eV")
print(f"offset E_F-E_A: formula {1e3*offset:.3f} meV")
print(f"  full neutrality: {1e3*(e_f-E_A):.3f} meV")
print(f"  formula in Rydberg units: {1e3*offset/rydberg_ev:.3f} mRy")
print(f"E_c - E_F = {-e_f:.4f} eV")
for r in (0.01, 0.1, 0.5, 0.9, 0.99):
    full = solve_fermi(r * N_A, T) - E_A
    simple = pinned_fermi(r * N_A, T) - E_A
    assert abs(full - simple) < 1e-6
    print(f"r = {r:.2f}: offset formula {1e3*simple:.2f}, full {1e3*full:.2f} meV")
r_zero = 1 / (1 + G)
assert abs(solve_fermi(r_zero * N_A, T) - E_A) < 1e-6
print(f"ratio at which E_F = E_A: r = {r_zero:.4f}")

# Carrier density and resistivity.
n_full, p_full, _, _, neutral_full = charges(e_f, N_D, T)
n_c = effective_density(M_E, T)
n_formula = n_c * G * ratio / (1 - ratio) * math.exp(E_A / kt)
assert abs(n_full / n_formula - 1) < 1e-6
print(f"N_c = {n_c:.3e} cm^-3")
print(f"n: formula {n_formula:.3e}, full {n_full:.3e} cm^-3")
print(f"p = {p_full:.2e} cm^-3; neutral donors = {neutral_full:.2e} cm^-3")
print(f"assumed mobility = {MOBILITY:.0f} cm^2/(V s)")
print(f"resistivity = {1/(const.e*n_full*MOBILITY):.2e} ohm cm")

# First correction, tested where carriers are more plentiful.
hot = 600.0
shift_full = solve_fermi(N_D, hot) - pinned_fermi(N_D, hot)
shift_formula = first_shift(N_D, hot)
assert abs(shift_full / shift_formula - 1) < 0.01
print(f"correction at 300 K: formula {first_shift(N_D, T):.2e} eV")
print(f"correction at 600 K: formula {1e6*shift_formula:.3f} micro-eV")
print(f"  full neutrality: {1e6*shift_full:.3f} micro-eV")

# Stiffness against donor concentration.
h = 1e-3
slope = (solve_fermi(N_D * math.exp(h), T)
         - solve_fermi(N_D * math.exp(-h), T)) / (2 * h)
slope_formula = kt / (1 - ratio)
assert abs(slope / slope_formula - 1) < 1e-5
print(f"dE_F/d ln N_D: formula {1e3*slope_formula:.3f} meV")
print(f"  full neutrality: {1e3*slope:.3f} meV")

# No donors: the level is not pinned near the acceptor.
n_v = effective_density(M_H, T)
e_f_none = solve_fermi(0.0, T)
none_formula = (E_V + E_A) / 2 + kt / 2 * math.log(G * n_v / N_A)
assert abs(e_f_none - none_formula) < 1e-6
p_zero = charges(e_f_none, 0.0, T)[1]
few = 100 * p_zero
few_shift = (solve_fermi(few, T) - pinned_fermi(few, T)) / kt
assert abs(few_shift / (p_zero / few)**2 - 1) < 0.01
print(f"no donors: E_F-E_A formula {none_formula-E_A:.4f} eV")
print(f"  full neutrality: {e_f_none-E_A:.4f} eV")
print(f"  hole density p0 = {p_zero:.2e} cm^-3")
print(f"N_D = 100 p0: (full - formula)/kT = {few_shift:.3e}")

# More donors than acceptors: the level is full and pinning is lost.
over = 1.2 * N_A
e_f_over = solve_fermi(over, T)
n_over, _, acc_over, _, neutral_over = charges(e_f_over, over, T)
assert e_f_over - e_f > 0.4 and acc_over / N_A > 0.999
assert abs((n_over + neutral_over) / (over - N_A) - 1) < 1e-3
print(f"N_D = {over:.2e} cm^-3: E_c-E_F = {-e_f_over:.4f} eV")
print(f"  n = {n_over:.2e}, neutral donors = {neutral_over:.2e} cm^-3")

# Activation energy of the electron density.
T_2 = 400.0
n_2 = charges(solve_fermi(N_D, T_2), N_D, T_2)[0]
log_change = math.log(n_2 / T_2**1.5) - math.log(n_full / T**1.5)
activation = -K_B * log_change / (1 / T_2 - 1 / T)
assert abs(activation + E_A) < 1e-5
assert abs(activation + e_f) > 0.04
print(f"activation energy of n/T^1.5, 300 to 400 K = {activation:.5f} eV")

print("all tests passed")
```

Running it gives:

```
gap = 3.4 eV; electron mass = 0.2 m_e; hole mass = 1.0 m_e
acceptor level E_A - E_c = -0.6 eV; donor level = -0.03 eV
Z0 = 6, Zm = 10, g = 0.600; donor degeneracy = 2
N_A = 1.00e+17 cm^-3; N_D = 2.00e+16 cm^-3; r = 0.200
T = 300 K; kT = 25.852 meV
(E_F-E_A)/kT: formula -1.8971
  counting, 200 sites: -1.8879; 400 sites: -1.8925
offset E_F-E_A: formula -49.044 meV
  full neutrality: -49.044 meV
  formula in Rydberg units: -3.605 mRy
E_c - E_F = 0.6490 eV
r = 0.01: offset formula -132.00, full -132.00 meV
r = 0.10: offset formula -70.01, full -70.01 meV
r = 0.50: offset formula -13.21, full -13.21 meV
r = 0.90: offset formula 43.60, full 43.60 meV
r = 0.99: offset formula 105.59, full 105.59 meV
ratio at which E_F = E_A: r = 0.6250
N_c = 2.244e+18 cm^-3
n: formula 2.803e+07, full 2.803e+07 cm^-3
p = 1.53e-27 cm^-3; neutral donors = 1.59e+06 cm^-3
assumed mobility = 1000 cm^2/(V s)
resistivity = 2.23e+08 ohm cm
correction at 300 K: formula -4.79e-11 eV
correction at 600 K: formula -28.395 micro-eV
  full neutrality: -28.384 micro-eV
dE_F/d ln N_D: formula 32.315 meV
  full neutrality: 32.315 meV
no donors: E_F-E_A formula -1.3352 eV
  full neutrality: -1.3352 eV
  hole density p0 = 6.19e-06 cm^-3
N_D = 100 p0: (full - formula)/kT = 9.998e-05
N_D = 1.20e+17 cm^-3: E_c-E_F = 0.1293 eV
  n = 1.51e+16, neutral donors = 4.94e+15 cm^-3
activation energy of n/T^1.5, 300 to 400 K = 0.60000 eV
all tests passed
```
